# Absorption, Thermodynamic and Emission Energies of Displaced Defect Parabolas with Unequal Curvatures: a program that tests the result

```python
"""
Result under test: for two harmonic defect curves along a coordinate Q,
    E_i(Q) = k_i Q^2 / 2                     (filled trap)
    E_f(Q) = E_th + k_f (Q - delta)^2 / 2    (empty trap + band-edge electron)
the vertical absorption energy E_abs, the vertical emission energy E_em and
the difference of minima E_th obey
    E_th = (k_i E_abs + k_f E_em) / (k_i + k_f).
Q is mass weighted, in sqrt(amu)*angstrom; energies are in eV; k = omega^2,
expressed in eV/(amu angstrom^2). Vibrational corrections are tested with
eigenstates on a grid. The example is an electron trap near a TiN gate.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import minimize, minimize_scalar

charge = const.e
hbar_sq = const.hbar**2 / (const.atomic_mass * 1e-20) / charge

# Round model parameters
e_th = 2.3
quantum_i, quantum_f = 0.040, 0.050
delta = 1.6
temperature = 358.0
barrier_tin = 2.6
distance = 2.0e-9
field = 1.0e8
eps_static, eps_electronic = 20.0, 4.0
mass_ratio = 0.2
kt = const.k * temperature / charge
k_i, k_f = quantum_i**2 / hbar_sq, quantum_f**2 / hbar_sq


def curve_i(q):
    return 0.5 * k_i * q**2


def curve_f(q, cubic=0.0):
    y = q - delta
    return e_th + 0.5 * k_f * y**2 * (1 + cubic * y / delta)


def weighted_level(absorption, emission, stiffness_i, stiffness_f):
    return ((stiffness_i * absorption + stiffness_f * emission)
            / (stiffness_i + stiffness_f))


# Vertical energies from numerically located minima
q_i = minimize_scalar(curve_i, bracket=(-1.0, 0.7)).x
q_f = minimize_scalar(curve_f, bracket=(0.5, 2.5)).x
e_abs = curve_f(q_i) - curve_i(q_i)
e_em = curve_f(q_f) - curve_i(q_f)
lambda_i, lambda_f = 0.5 * k_i * delta**2, 0.5 * k_f * delta**2
ratio = k_f / k_i
stokes = e_abs - e_em
recovered = weighted_level(e_abs, e_em, k_i, k_f)
midpoint = 0.5 * (e_abs + e_em)
delta_recovered = np.sqrt(2 * stokes / (k_i + k_f))
assert abs(e_abs - e_th - lambda_f) < 1e-6
assert abs(e_em - e_th + lambda_i) < 1e-6
assert abs(recovered - e_th) < 1e-6
assert abs(delta_recovered - delta) < 1e-5
assert abs(midpoint - e_th
           - 0.5 * stokes * (ratio - 1) / (ratio + 1)) < 1e-6

# Coupled four-mode surfaces with different normal modes
rng = np.random.default_rng(7)
a_mat, b_mat = rng.normal(size=(2, 4, 4))
hess_i = a_mat @ a_mat.T + np.eye(4)
hess_f = hess_i + b_mat @ b_mat.T + np.eye(4)
force_i = np.full(4, 0.5)
force_f = 5 * rng.normal(size=4)


def surface_i(x):
    return 0.5 * x @ hess_i @ x + force_i @ x


def surface_f(x):
    return 0.5 * x @ hess_f @ x + force_f @ x + 20.0


x_i = minimize(surface_i, np.zeros(4), method="BFGS").x
x_f = minimize(surface_f, np.zeros(4), method="BFGS").x
direction = (x_f - x_i) / np.linalg.norm(x_f - x_i)


def line_curvature(surface, point, step=0.01):
    return (surface(point + step * direction) - 2 * surface(point)
            + surface(point - step * direction)) / step**2


multi_abs = surface_f(x_i) - surface_i(x_i)
multi_em = surface_f(x_f) - surface_i(x_f)
multi_th = surface_f(x_f) - surface_i(x_i)
multi_inferred = weighted_level(multi_abs, multi_em,
                                line_curvature(surface_i, x_i),
                                line_curvature(surface_f, x_f))
multi_error = abs(multi_inferred - multi_th)
multi_midpoint_error = abs(0.5 * (multi_abs + multi_em) - multi_th)
assert multi_error < 1e-4
assert multi_midpoint_error > 0.01

# Vibrational eigenstates in a sinc basis on a uniform grid
grid = np.linspace(-4.0, 5.6, 241)
spacing = grid[1] - grid[0]
index = np.arange(grid.size)
offset = index[:, None] - index[None, :]
safe = np.where(offset == 0, 1, offset)
kinetic = hbar_sq / spacing**2 * np.where(
    offset == 0, np.pi**2 / 6, (-1.0)**np.abs(offset) / safe**2)
levels_i, states_i = np.linalg.eigh(kinetic + np.diag(curve_i(grid)))
levels_f, states_f = np.linalg.eigh(kinetic + np.diag(curve_f(grid)))
overlap_sq = (states_i.T @ states_f)**2
line_energy = levels_f[None, :] - levels_i[:, None]

zero_phonon = levels_f[0] - levels_i[0]
assert abs(zero_phonon - e_th - 0.5 * (quantum_f - quantum_i)) < 1e-6


def boltzmann(levels):
    weights = np.exp(-(levels - levels[0]) / kt)
    return weights / weights.sum()


def free_energy(levels):
    return levels[0] - kt * np.log(
        np.exp(-(levels - levels[0]) / kt).sum())


free_difference = free_energy(levels_f) - free_energy(levels_i)
vibrational_shift = kt * np.log(np.sinh(quantum_f / (2 * kt))
                                / np.sinh(quantum_i / (2 * kt)))
assert abs(free_difference - e_th - vibrational_shift) < 1e-6


def spectrum_data(weights):
    """Mean, standard deviation and smoothed peak of a line spectrum.

    The peak is approximate: binning and phonon structure that survives
    the smoothing can shift it by roughly 10 meV.
    """
    mean = np.sum(weights * line_energy)
    sigma = np.sqrt(np.sum(weights * (line_energy - mean)**2))
    bins = np.arange(-1.0, 7.0, 0.001)
    histogram, edges = np.histogram(line_energy, bins=bins, weights=weights)
    smooth = gaussian_filter1d(histogram, 30)
    peak = edges[np.argmax(smooth)] + 0.0005
    return mean, sigma, peak


abs_mean, abs_sigma, abs_peak = spectrum_data(
    boltzmann(levels_i)[:, None] * overlap_sq)
em_mean, em_sigma, em_peak = spectrum_data(
    boltzmann(levels_f)[None, :] * overlap_sq)
var_i = hbar_sq / (2 * quantum_i * np.tanh(quantum_i / (2 * kt)))
var_f = hbar_sq / (2 * quantum_f * np.tanh(quantum_f / (2 * kt)))
difference = k_f - k_i
assert abs(abs_mean - e_abs - 0.5 * difference * var_i) < 1e-5
assert abs(em_mean - e_em - 0.5 * difference * var_f) < 1e-5
assert abs(abs_sigma**2 - (k_f * delta)**2 * var_i
           - 0.5 * (difference * var_i)**2) < 1e-5
assert abs(em_sigma**2 - (k_i * delta)**2 * var_f
           - 0.5 * (difference * var_f)**2) < 1e-5
assert abs(abs_peak - e_abs) < 0.25 * abs_sigma
assert abs(em_peak - e_em) < 0.25 * em_sigma

# A cubic term changes the final-state curvature by 30 percent over delta
cubic = 0.1
anharmonic_abs = curve_f(0.0, cubic) - curve_i(0.0)
anharmonic_em = curve_f(delta, cubic) - curve_i(delta)
anharmonic_level = weighted_level(anharmonic_abs, anharmonic_em, k_i, k_f)
anharmonic_error = anharmonic_level - e_th
assert abs(anharmonic_error + cubic * lambda_f / (1 + ratio)) < 1e-6
assert abs(anharmonic_error) > 0.01

# Filling relative to TiN and sizes of omitted effects


def filling_odds(level):
    return np.exp((level - barrier_tin) / kt)


image_static = charge / (16 * np.pi * const.epsilon_0
                         * eps_static * distance)
image_electronic = image_static * eps_static / eps_electronic
field_drop = field * distance
alignment_field = (barrier_tin - e_th) / distance / 1e8
mass = mass_ratio * const.m_e
field_absorption = ((const.hbar * charge * field)**2
                    / (2 * mass))**(1 / 3) / charge
decay = np.sqrt(2 * mass * e_th * charge) / const.hbar
tunnel_factor = np.exp(-2 * decay * distance)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input difference of minima E_th", e_th, "eV", 2)
show("Input filled-trap quantum", 1000 * quantum_i, "meV", 1)
show("Input empty-trap quantum", 1000 * quantum_f, "meV", 1)
show("Input displacement", delta, "sqrt(amu) angstrom", 2)
show("Input temperature", temperature, "K", 0)
show("Thermal energy kT", 1000 * kt, "meV", 2)
show("Input TiN barrier", barrier_tin, "eV", 2)
show("Input distance from TiN", distance * 1e9, "nm", 1)
show("Curvature k_i", k_i, "eV/(amu angstrom^2)")
show("Curvature k_f", k_f, "eV/(amu angstrom^2)")
show("Curvature ratio k_f/k_i", ratio)
show("Relaxation energy lambda_i", lambda_i, "eV")
show("Relaxation energy lambda_f", lambda_f, "eV")
show("Vertical absorption E_abs", e_abs, "eV")
show("Vertical emission E_em", e_em, "eV")
show("Stokes shift", stokes, "eV")
show("Recovered E_th", recovered, "eV")
show("Recovered displacement", delta_recovered, "sqrt(amu) angstrom")
show("Midpoint estimate", midpoint, "eV")
show("Midpoint error", midpoint - e_th, "eV")
print(f"Four-mode weighted-mean error: {multi_error:.1e} model units")
show("Four-mode midpoint error", multi_midpoint_error, "model units")
show("Zero-phonon energy", zero_phonon, "eV")
show("Vibrational free-energy shift", 1000 * vibrational_shift, "meV", 2)
show("Mean absorption energy", abs_mean, "eV")
show("Smoothed absorption peak", abs_peak, "eV", 3)
show("Absorption standard deviation", abs_sigma, "eV")
show("Mean emission energy", em_mean, "eV")
show("Approximate smoothed emission peak", em_peak, "eV", 3)
show("Emission standard deviation", em_sigma, "eV")
show("Spectrum smoothing standard deviation", 30.0, "meV", 0)
print(f"Filled/empty odds from E_th: {filling_odds(e_th):.2e}")
print(f"Odds with vibrational shift: {filling_odds(free_difference):.2e}")
print(f"Odds misusing midpoint: {filling_odds(midpoint):.2e}")
print(f"Odds misusing E_abs: {filling_odds(e_abs):.2e}")
show("Cubic coefficient", cubic, "", 2)
show("Cubic shift of E_abs", 1000 * (anharmonic_abs - e_abs), "meV", 1)
show("Cubic error in inferred E_th", 1000 * anharmonic_error, "meV", 1)
show("Field used for estimates", field / 1e8, "MV/cm", 1)
show("Potential drop from TiN to trap", field_drop, "eV", 2)
show("Field aligning E_th with TiN", alignment_field, "MV/cm", 2)
show("Input band mass", mass_ratio, "electron masses", 2)
show("Field-assisted absorption scale", 1000 * field_absorption, "meV", 1)
show("Input static permittivity", eps_static, "", 1)
show("Input electronic permittivity", eps_electronic, "", 1)
show("Static image energy", 1000 * image_static, "meV", 1)
show("Electronic image-energy bound", 1000 * image_electronic, "meV", 1)
show("Twofold degeneracy shift", 1000 * kt * np.log(2), "meV", 1)
show("Mean band-electron kinetic energy", 1500 * kt, "meV", 1)
print(f"Parabolic-band tunnelling factor at depth E_th: {tunnel_factor:.2e}")
print("all good")
```

Printed output:

```
Input difference of minima E_th: 2.30 eV
Input filled-trap quantum: 40.0 meV
Input empty-trap quantum: 50.0 meV
Input displacement: 1.60 sqrt(amu) angstrom
Input temperature: 358 K
Thermal energy kT: 30.85 meV
Input TiN barrier: 2.60 eV
Input distance from TiN: 2.0 nm
Curvature k_i: 0.3828 eV/(amu angstrom^2)
Curvature k_f: 0.5981 eV/(amu angstrom^2)
Curvature ratio k_f/k_i: 1.5625
Relaxation energy lambda_i: 0.4899 eV
Relaxation energy lambda_f: 0.7655 eV
Vertical absorption E_abs: 3.0655 eV
Vertical emission E_em: 1.8101 eV
Stokes shift: 1.2555 eV
Recovered E_th: 2.3000 eV
Recovered displacement: 1.6000 sqrt(amu) angstrom
Midpoint estimate: 2.4378 eV
Midpoint error: 0.1378 eV
Four-mode weighted-mean error: 9.8e-07 model units
Four-mode midpoint error: 6.1481 model units
Zero-phonon energy: 2.3050 eV
Vibrational free-energy shift: 8.06 meV
Mean absorption energy: 3.0754 eV
Smoothed absorption peak: 3.048 eV
Absorption standard deviation: 0.2899 eV
Mean emission energy: 1.8168 eV
Approximate smoothed emission peak: 1.809 eV
Emission standard deviation: 0.1533 eV
Spectrum smoothing standard deviation: 30 meV
Filled/empty odds from E_th: 5.98e-05
Odds with vibrational shift: 7.77e-05
Odds misusing midpoint: 5.21e-03
Odds misusing E_abs: 3.58e+06
Cubic coefficient: 0.10
Cubic shift of E_abs: -76.6 meV
Cubic error in inferred E_th: -29.9 meV
Field used for estimates: 1.0 MV/cm
Potential drop from TiN to trap: 0.20 eV
Field aligning E_th with TiN: 1.50 MV/cm
Input band mass: 0.20 electron masses
Field-assisted absorption scale: 124.0 meV
Input static permittivity: 20.0
Input electronic permittivity: 4.0
Static image energy: 9.0 meV
Electronic image-energy bound: 45.0 meV
Twofold degeneracy shift: 21.4 meV
Mean band-electron kinetic energy: 46.3 meV
Parabolic-band tunnelling factor at depth E_th: 9.20e-07
all good
```
